Appendix: Density of O atoms with competing wall and three-body loss

1. Premises and conventions

Oxygen flows in steady state through a circular tube of radius R. An active section of length L_a, in which a plasma dissociates O₂, is followed by a downstream section without plasma. The derivation rests on the following premises.

(a) Pressure p and gas temperature T are uniform. The ideal-gas law then gives a uniform total particle density n_g = p/(k_B T), where k_B is the Boltzmann constant. The gas consists of O₂ and O, and the density n of O atoms is small compared with n_g.

(b) The gas moves as a plug with axial velocity u, the same at every radius. Axial diffusion is left out, and n is uniform over each cross-section.

(c) An O atom that strikes the wall is lost there with probability γ. An atom that is not lost returns to the gas with the half-Maxwellian velocity distribution of temperature T.

(d) In the volume, atoms are lost by O + O + M → O₂ + M, where M is any gas particle. The coefficient k₃ is defined by the number of reaction events per volume and time, k₃ n_g n², and is the same for each kind of M. Ozone formation and all other reactions of O atoms are left out.

(e) The absorbed power P is spread uniformly over the active volume V = πR²L_a. Each dissociation event O₂ → 2 O costs the energy W_d, which depends neither on P nor on position.

(f) γ, k₃ and T are the same in both sections.

Premise (a) permits a constant u, as a count of oxygen nuclei shows. The molecules have density n_g − n and carry two nuclei each, so the density of nuclei is 2(n_g − n) + n = 2n_g − n. In steady state u(2n_g − n) is the same at every cross-section. If u_in is the velocity where n = 0, then

u = u_in/[1 − n/(2n_g)].

To first order the relative change of u is n/(2n_g). It is dropped because n/n_g is small.

2. Loss frequency at the wall

Let m be the mass of an O atom and v̄ = [8k_B T/(πm)]^(1/2) its mean thermal speed. Close to the wall, let n₊ be the density of atoms moving towards it and n₋ the density of atoms moving away. For a half-Maxwellian distribution the mean velocity component normal to the wall is

⟨v_x⟩ = ∫₀^∞ v_x exp[−m v_x²/(2k_B T)] dv_x / ∫₀^∞ exp[−m v_x²/(2k_B T)] dv_x = [2k_B T/(πm)]^(1/2) = v̄/2.

The approaching atoms are taken to have this distribution as well. The incident flux is therefore n₊v̄/2. By premise (c) the returning flux is (1 − γ) times as large, and both groups have the same mean normal speed, so n₋ = (1 − γ)n₊. The total density is

n = n₊ + n₋ = (2 − γ)n₊.

The net flux of atoms lost at the wall is the fraction γ of the incident flux:

Γ_w = γ n₊ v̄/2 = γ v̄ n/[2(2 − γ)].

A tube of length L has wall area 2πRL and volume πR²L, which gives an area per volume of 2/R. The number of atoms lost at the wall per volume and time is thus (2/R)Γ_w = k_w n, with

k_w = γ v̄/[(2 − γ)R].   (1)

Since γ counts lost atoms, and not molecules formed, no further factor of 2 enters.

3. Balance of atoms

Each three-body event removes two O atoms. The volume loss of atoms per volume and time is therefore 2k₃n_g n². The abbreviation

b = 2k₃n_g   (2)

turns this into b n². If k₃ were defined by the loss of atoms instead of by events, the factor 2 in (2) would be absent.

By premise (e), P/W_d dissociation events take place per unit time in the volume V, and each yields two atoms. The production of atoms per volume and time is

G = 2P/(V W_d)   (3)

in the active section, and zero downstream. Hence G is proportional to P.

Consider a slice of the tube between z and z + dz, with cross-section A = πR². In steady state the net inflow by convection plus the net production vanishes:

A u n(z) − A u n(z + dz) + A dz (G − k_w n − b n²) = 0.

Division by A dz and the limit dz → 0 give u dn/dz = G − k_w n − b n². Let t be the time a gas element has spent since entering the section under study, so that t = z/u with z measured from the start of that section. Then

dn/dt = G − k_w n − b n².   (4)

4. Density in a long active section

Where the density no longer changes along the active section, (4) reduces to the local balance

G = k_w n + 2k₃n_g n².   (5)

This quadratic equation, b n² + k_w n − G = 0, has the roots [−k_w ± (k_w² + 4bG)^(1/2)]/(2b). For G > 0 the square root exceeds k_w, so the upper sign gives the single positive root. With 4b = 8k₃n_g this root, called n_s, is

n_s = [k_w/(4k₃n_g)] · {[1 + 8k₃n_g G/k_w²]^(1/2) − 1}.   (6)

5. Crossover with power

Let X = 8k₃n_g G/k_w² = 4bG/k_w² and S = (1 + X)^(1/2). Since S² − 1 = X, one has S − 1 = X/(S + 1), and (6) becomes

n_s = (k_w/2b)(S − 1) = 2G/[k_w(1 + S)].   (7)

For X → 0, S tends to 1 and

n_s → G/k_w,

which is proportional to P. For X → ∞, S/X^(1/2) tends to 1 and

n_s → 2G/(k_w X^(1/2)) = (G/b)^(1/2) = [G/(2k₃n_g)]^(1/2),

which is proportional to P^(1/2). Both limits are taken at fixed k_w and n_g, and they describe the discharge as long as n_s remains small compared with n_g.

The change between the two laws is described by the local exponent s = d ln n_s/d ln P. Because G is proportional to P, s = d ln n_s/d ln G. Differentiation of (5) gives dG/dn_s = k_w + 2b n_s, hence

s = G/[n_s(k_w + 2b n_s)] = (k_w + b n_s)/(k_w + 2b n_s).

From (7), b n_s = k_w(S − 1)/2, so that

s = (1 + S)/(2S) = 1/2 + 1/(2S).   (8)

As P rises from zero, S rises from 1 and s falls steadily from 1 towards 1/2.

The two limiting laws give equal densities where G/k_w = (G/b)^(1/2), that is, at G_c = k_w²/b. By (3) the corresponding power is

P_c = V W_d k_w²/(2b) = V W_d k_w²/(4k₃n_g).   (9)

6. Approach to the steady value

The length needed to reach n_s follows from (4). The second root of the quadratic equation is −n_m, with n_m = n_s + k_w/b. The right-hand side of (4) therefore factorises:

dn/dt = b(n_s − n)(n_m + n).

Define w = (n_s − n)/(n_m + n). Its derivative is

dw/dt = −[(n_s + n_m)/(n_m + n)²] dn/dt = −b(n_s + n_m) w.

The rate constant is κ = b(n_s + n_m) = k_w + 2b n_s = k_w S. Gas that enters without O atoms has n = 0 and w = n_s/n_m at t = 0. Hence w = (n_s/n_m) exp(−κt). Solving the definition of w for n gives

n(t) = n_s [1 − exp(−κt)]/[1 + (n_s/n_m) exp(−κt)].   (10)

For κt → ∞ the density tends to n_s. The active section is long in the sense of Section 4 when κL_a/u is large compared with 1.

7. Decay downstream

Let z and t now start at the end of the active section, where the density is n₀. With G = 0, (4) reads

dn/dt = −k_w n − b n².

The substitution y = 1/n makes it linear:

dy/dt = −(1/n²) dn/dt = k_w y + b.

The sum y + b/k_w then obeys d(y + b/k_w)/dt = k_w(y + b/k_w) and grows as exp(k_w t). With y(0) = 1/n₀,

1/n = (1/n₀ + b/k_w) exp(k_w t) − b/k_w.

Inverting this expression, and multiplying numerator and denominator by n₀ exp(−k_w t), gives

n(t) = n₀ exp(−k_w t)/{1 + (2k₃n_g n₀/k_w)[1 − exp(−k_w t)]}, t = z/u.   (11)

For k₃ → 0 this becomes n₀ exp(−k_w t), the decay by wall loss alone. For k_w → 0 the ratio [1 − exp(−k_w t)]/k_w tends to t, and (11) becomes n₀/(1 + 2k₃n_g n₀t), the decay by volume loss alone.

Equation (11) also bounds the density that can arrive at time t. Omitting the 1 in the denominator increases the fraction, so

n(t) < (k_w/b)/[exp(k_w t) − 1].   (12)

The bound does not contain n₀: within the model, a stronger source cannot raise the density at a given t > 0 above it.

8. Division of the downstream loss

Let D(t) be the denominator of (11). Its derivative is dD/dt = b n₀ exp(−k_w t), so (11) can be written n = (1/b)(dD/dt)/D. Since D(0) = 1, the atoms lost to the wall up to time t, per volume of a moving gas element, number

N_w = ∫₀^t k_w n dt′ = (k_w/b) ln D(t).   (13)

The total loss is n₀ − n(t), and the share of the wall is

f_w = N_w/[n₀ − n(t)].   (14)

The remainder, 1 − f_w, is the share of three-body recombination.

9. Illustration: O atoms in a downstream asher tube

The model tube has radius R = 2.5 cm, an active section of length L_a = 40 cm and a downstream section of length L_d = 30 cm. Oxygen at p = 2 Torr and T = 300 K flows at u = 50 cm/s, and the absorbed power is P = 25 W. The atomic mass is m = 15.999 amu. Three parameters are assumed: the wall loss probability γ = 2 × 10⁻⁴, the three-body coefficient k₃ = 5 × 10⁻³³ cm⁶/s and the energy cost W_d = 30 eV per dissociation event. The results are those of this model.

Coefficients. The total density is n_g = 6.44 × 10¹⁶ cm⁻³, and the mean thermal speed is v̄ = 630 m/s. Equation (1) gives k_w = 2.52 s⁻¹, and (2) gives b = 6.44 × 10⁻¹⁶ cm³/s.

Active section. With V = 785 cm³, (3) gives G = 1.32 × 10¹⁶ cm⁻³ s⁻¹. The steady density from (6) is n_s = 2.98 × 10¹⁵ cm⁻³. The corresponding relative change of the flow velocity, n_s/(2n_g), is 2.32 percent. The crossover power from (9) is P_c = 18.6 W, below the applied power. With S = 2.52, the local exponent from (8) is s = 0.698, between the linear and the square-root law.

The gas spends L_a/u = 0.800 s in the active section, and κL_a/u = 5.09. Equation (10) then gives an exit density n₀ = 2.96 × 10¹⁵ cm⁻³, which is 0.88 percent below n_s. This value starts the downstream decay.

Downstream section. The transit time is L_d/u = 0.600 s, so k_w t = 1.51. The ratio of volume loss to wall loss at the entrance is 2k₃n_g n₀/k_w = 0.755. Equation (11) gives at the end of the tube

n = 4.10 × 10¹⁴ cm⁻³,

or 13.9 percent of n₀. Wall loss alone would leave 6.52 × 10¹⁴ cm⁻³. The bound (12) at this position is 1.11 × 10¹⁵ cm⁻³. By (14) the wall takes 71.2 percent of the atoms lost downstream, and three-body recombination takes the remaining 28.8 percent.